**Common-mode self-bias and gate-oxide voltage**

The program tests the result \(V_{ox}=T\ln(n/\bar n)\) for the mean gate-to-substrate voltage, where \(T\) is the electron temperature in volts, \(n\) the local sheath-edge density and \(\bar n\) its average over the exposed silicon. It solves the cycle-averaged current balances by quadrature and root finding, and asserts that the oxide voltages agree with the formula without rf, at 100 V and 300 V amplitude, and for a distorted waveform. A separate time integration of the charging equations is asserted to reach the same oxide voltages after a slow bias ramp. Further assertions cover the retarded electron flux, the self-bias formula, the rf ripple, the sheath-field bound, the turn-on bound and the tunnelling estimate. The output shows a mean substrate potential of −304 V with oxide voltages of 0.669 V at the centre and −0.863 V at the edge. It also shows where the protection fails: a local rf amplitude 1% higher shifts the oxide voltage by −2.99 V, and abrupt turn-on produces a 4.00 V transient.

## Numerical check

```python
"""
Result under test: a large wafer self-bias is common to gate and substrate.
With equal rf sheath waveform and electron temperature everywhere, the mean
gate-to-substrate voltage is V_ox = T ln(n_local/n_mean), whatever the bias.

T        electron temperature in volts
n        plasma density at the sheath edge (dens = n_local/n_mean)
V1       amplitude of the rf voltage across the sheath
J_ion    Bohm ion current density; J_e0 one-way electron current density
c_ox     oxide capacitance per gate area
c_b      blocking capacitance per area of exposed silicon
ratio    antenna area / gate area
Potentials are measured from the sheath edge at mean density.
Surface current is positive when it brings positive charge.
"""
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ive

q, m_e, hbar, eps0 = sc.e, sc.m_e, sc.hbar, sc.epsilon_0

# Round parameters, rough regime of rf-biased polysilicon gate etching
T = 3.0
n_mean = 3e16
M = 40 * sc.atomic_mass
V1 = 300.0
freq = 13.56e6
t_ox = 5e-9
k_ox = 3.9
ratio = 200.0
c_b = 5e-7
dens_centre, dens_edge = 1.25, 0.75
E_break = 1e9            # rough SiO2 breakdown field, V/m
barrier = 3.1            # rough Si/SiO2 electron barrier, eV
m_ox = 0.42 * m_e        # rough tunnelling mass in SiO2
built_in = 1.1           # rough upper size of gate-silicon offset, V

c_ox = k_ox * eps0 / t_ox
J_ion = q * n_mean * math.sqrt(q * T / M)
J_e0 = q * n_mean * math.sqrt(q * T / (2 * math.pi * m_e))
log_ratio = math.log(J_e0 / J_ion)

# Retarded electron flux, directly from the Maxwell distribution
barrier_test = 2.0 * T
v_th = math.sqrt(q * T / m_e)
x_min = math.sqrt(2 * barrier_test / T)
flux_int = quad(lambda x: x * math.exp(-x * x / 2)
                / math.sqrt(2 * math.pi), x_min, 12)[0]
J_direct = q * n_mean * v_th * flux_int
J_formula = J_e0 * math.exp(-barrier_test / T)
assert abs(J_direct / J_formula - 1) < 1e-6
assert abs(J_e0 / J_ion / math.sqrt(M / (2 * math.pi * m_e)) - 1) < 1e-9

theta = np.arange(4000) * 2 * np.pi / 4000


def mean_current(v_mean, wave, dens, temp=T):
    """Cycle-averaged current / J_ion, with electron saturation."""
    phi = temp * math.log(dens)
    arg = np.minimum((v_mean + wave - phi) / temp, 0.0)
    electrons = math.exp(log_ratio) * np.mean(np.exp(arg))
    return dens * (1.0 - electrons)


def gate_float(wave, dens=1.0, temp=T):
    return brentq(lambda v: mean_current(v, wave, dens, temp),
                  -1500, 100, xtol=1e-10)


def wafer_float(wave):
    def total(v):
        return 0.5 * (mean_current(v, wave, dens_centre)
                      + mean_current(v, wave, dens_edge))
    return brentq(total, -1500, 100, xtol=1e-10)


def self_bias(amplitude, temp=T):
    x = amplitude / temp
    return -temp * (log_ratio + math.log(ive(0, x)) + x)


# Mean gate-to-substrate voltage for different common waveforms
pred_centre = T * math.log(dens_centre)
pred_edge = T * math.log(dens_edge)
distorted = 300 * np.cos(theta) + 80 * np.cos(2 * theta + 0.7)
cases = [("no rf", 0 * theta), ("100 V", 100 * np.cos(theta)),
         ("300 V", V1 * np.cos(theta)), ("distorted", distorted)]
table = []
for name, wave in cases:
    vs = wafer_float(wave)
    assert vs + wave.max() < pred_edge      # no electron saturation
    vc = gate_float(wave, dens_centre) - vs
    ve = gate_float(wave, dens_edge) - vs
    assert abs(vc - pred_centre) < 1e-6
    assert abs(ve - pred_edge) < 1e-6
    assert abs(gate_float(wave) - vs) < 1e-6
    table.append((name, vs, vc, ve))
for index, amp in ((0, 0.0), (1, 100.0), (2, V1)):
    assert abs(table[index][1] - self_bias(amp)) < 1e-6


def simulate(amp, ramp_cycles, hold_cycles, dens_a, dens_b):
    """Charging of blocking capacitor and two gate oxides in real time."""
    steps = 200
    dt = 1 / (freq * steps)
    phi_a, phi_b = T * math.log(dens_a), T * math.log(dens_b)
    cosine = [math.cos(2 * math.pi * k / steps) for k in range(steps)]
    exp = math.exp

    def surface(v, dens, phi):
        arg = (v - phi) / T
        e_part = J_e0 * exp(arg) if arg < 0 else J_e0
        return dens * (J_ion - e_part)

    def rates(u, a, b, rf):
        v = u + rf
        sub = 0.5 * (surface(v, dens_a, phi_a)
                     + surface(v, dens_b, phi_b))
        return (sub / c_b,
                ratio * surface(v + a, dens_a, phi_a) / c_ox,
                ratio * surface(v + b, dens_b, phi_b) / c_ox)

    u, a, b = -T * log_ratio, 0.0, 0.0
    peak = 0.0
    last = []
    cycles = ramp_cycles + hold_cycles
    total = cycles * steps
    ramp_steps = ramp_cycles * steps
    record_from = total - 20 * steps

    def rf_at(k):
        scale = min(1.0, k / ramp_steps) if ramp_steps else 1.0
        return amp * scale * cosine[k % steps]

    rf_now = rf_at(0)
    for k in range(total):
        rf_next = rf_at(k + 1)
        r1 = rates(u, a, b, rf_now)
        r2 = rates(u + dt * r1[0], a + dt * r1[1],
                   b + dt * r1[2], rf_next)
        u += 0.5 * dt * (r1[0] + r2[0])
        a += 0.5 * dt * (r1[1] + r2[1])
        b += 0.5 * dt * (r1[2] + r2[2])
        peak = max(peak, abs(a), abs(b))
        rf_now = rf_next
        if k >= record_from:
            last.append((u, a, b))
    last = np.array(last)
    return last.mean(axis=0), np.ptp(last[-steps:], axis=0), peak


ramp_cycles, hold_cycles = 800, 1100
means, swings, peak_ramp = simulate(V1, ramp_cycles, hold_cycles,
                                    dens_centre, dens_edge)
# The finite blocking capacitor slightly distorts the sinusoid
assert abs(means[0] - self_bias(V1)) < 1.0
assert abs(means[1] - pred_centre) < 0.02
assert abs(means[2] - pred_edge) < 0.02
ripple = ratio * dens_centre * J_ion / (freq * c_ox)
# Ions also arrive during the short electron pulse, so swing < estimate
assert 0.8 < swings[1] / ripple < 1.02

# Abrupt application of the bias over a uniform plasma
bias_change = self_bias(V1) - self_bias(0.0)
abrupt_bound = ratio * c_b * abs(bias_change) / c_ox
_, _, peak_abrupt = simulate(V1, 0, 60, 1.0, 1.0)
assert 0.3 * abrupt_bound < peak_abrupt < 1.01 * abrupt_bound

# Sheath displacement charge: bound from ion density <= edge density
V_peak = V1 - self_bias(V1)
n_c = dens_centre * n_mean
field_bound = math.sqrt(2 * q * n_c * V_peak / eps0)
ion_int = quad(lambda p: 1 / math.sqrt(1 + 2 * p / T), 0, V_peak)[0]
field_free_fall = math.sqrt(2 * q * n_c * ion_int / eps0)
assert field_free_fall < field_bound
disp_bound = ratio * eps0 * field_bound / c_ox
disp_free_fall = ratio * eps0 * field_free_fall / c_ox

# Departures from equal sheath conditions
delta = 0.01
shift_amp = self_bias(V1 * (1 + delta)) - self_bias(V1)
num_amp = (gate_float(V1 * (1 + delta) * np.cos(theta))
           - gate_float(V1 * np.cos(theta)))
assert abs(shift_amp - num_amp) < 1e-6
assert abs(shift_amp / (-delta * V1) - 1) < 0.02
shift_temp = self_bias(V1, 1.1 * T) - self_bias(V1)
num_temp = (gate_float(V1 * np.cos(theta), 1.0, 1.1 * T)
            - gate_float(V1 * np.cos(theta)))
assert abs(shift_temp - num_temp) < 1e-6

# Direct tunnelling through the tilted barrier at the larger |V_ox|
V_t = abs(pred_edge)
E_t = V_t / t_ox


def action(height):
    """WKB exponent for barrier height in eV, from its definition."""
    def kappa(x):
        return math.sqrt(2 * m_ox * q * (height - V_t * x)) / hbar
    return 2 * t_ox * quad(kappa, 0, 1)[0]


pre = 4 * math.sqrt(2 * m_ox * q) / (3 * hbar * E_t)
S_closed = pre * (barrier**1.5 - (barrier - V_t)**1.5)
assert abs(S_closed / action(barrier) - 1) < 1e-8
slope = 1.5 * pre * (math.sqrt(barrier) - math.sqrt(barrier - V_t))
supply = q * m_e * q**2 / (2 * math.pi**2 * hbar**3)
J_tunnel = supply * math.exp(-S_closed) / slope**2
depth_int = quad(lambda x: x * math.exp(action(barrier)
                                        - action(barrier + x)), 0, 2)[0]
J_tunnel_num = supply * math.exp(-action(barrier)) * depth_int
# Closed form linearizes the exponent in energy: ten-percent accuracy
assert abs(J_tunnel / J_tunnel_num - 1) < 0.2
J_antenna = ratio * dens_edge * J_ion
assert J_tunnel_num < 1e-6 * J_antenna

MV = 1e-8                # V/m to MV/cm
print(f"electron temperature: {T:.1f} eV")
print(f"mean sheath-edge density: {n_mean*1e-6:.1e} cm^-3")
print(f"ion mass: {M/sc.atomic_mass:.0f} u")
print(f"rf sheath amplitude: {V1:.0f} V")
print(f"rf frequency: {freq/1e6:.2f} MHz")
print(f"oxide thickness: {t_ox*1e9:.1f} nm")
print(f"oxide relative permittivity: {k_ox:.1f}")
print(f"antenna ratio: {ratio:.0f}")
print(f"centre, edge density / mean: {dens_centre}, {dens_edge}")
print(f"blocking capacitance: {c_b*1e5:.3f} nF/cm2 exposed Si")
print(f"oxide capacitance: {c_ox*1e2:.3f} uF/cm2")
print(f"ion current density: {J_ion*0.1:.3f} mA/cm2")
print(f"one-way electron current density: {J_e0*0.1:.1f} mA/cm2")
print(f"ln(J_e0/J_ion): {log_ratio:.3f}")
print(f"ln I0(V1/T): {math.log(ive(0, V1/T)) + V1/T:.3f}")
print("waveform: mean substrate V, centre V_ox, edge V_ox (V)")
for name, vs, vc, ve in table:
    print(f"  {name}: {vs:.2f}, {vc:.3f}, {ve:.3f}")
print(f"centre oxide field: {pred_centre/t_ox*MV:.2f} MV/cm")
print(f"edge oxide field: {pred_edge/t_ox*MV:.2f} MV/cm")
print(f"rough breakdown field: {E_break*MV:.0f} MV/cm")
print(f"rough breakdown voltage: {E_break*t_ox:.1f} V")
print(f"simulated ramp time: {ramp_cycles/freq*1e6:.1f} us")
print(f"simulated hold time: {hold_cycles/freq*1e6:.1f} us")
print(f"simulated mean substrate potential: {means[0]:.2f} V")
print(f"simulated centre V_ox: {means[1]:.3f} V")
print(f"simulated edge V_ox: {means[2]:.3f} V")
print(f"largest |V_ox| during slow ramp run: {peak_ramp:.2f} V")
print(f"centre conduction ripple, estimate: {ripple*1e3:.1f} mV")
print(f"centre conduction ripple, simulated: {swings[1]*1e3:.1f} mV")
print(f"peak sheath voltage: {V_peak:.1f} V")
print(f"displacement swing, upper bound: {disp_bound:.3f} V")
print(f"displacement swing, free-fall ions: {disp_free_fall:.3f} V")
print(f"bias change caused by rf: {bias_change:.2f} V")
print(f"dc-clamped substrate, demanded field: "
      f"{abs(bias_change)/t_ox*MV:.0f} MV/cm")
print(f"abrupt turn-on, bound on |V_ox|: {abrupt_bound:.2f} V")
print(f"abrupt turn-on, simulated peak |V_ox|: {peak_abrupt:.2f} V")
print(f"V_ox shift, local rf amplitude +1%: {shift_amp:.2f} V")
print(f"V_ox shift, local temperature +10%: {shift_temp:.2f} V")
print(f"barrier, tunnelling mass: {barrier} eV, {m_ox/m_e:.2f} m_e")
print(f"WKB exponent at edge V_ox: {S_closed:.1f}")
print(f"tunnel current density: {J_tunnel_num*1e-4:.0e} A/cm2")
print(f"edge antenna ion current / gate area: {J_antenna*1e-4:.3f} A/cm2")
print(f"rough built-in offset, upper size: {built_in:.1f} V")
print(f"field if all of it fell on oxide: {built_in/t_ox*MV:.1f} MV/cm")
print("every check passed")
```

Printed output:

```
electron temperature: 3.0 eV
mean sheath-edge density: 3.0e+10 cm^-3
ion mass: 40 u
rf sheath amplitude: 300 V
rf frequency: 13.56 MHz
oxide thickness: 5.0 nm
oxide relative permittivity: 3.9
antenna ratio: 200
centre, edge density / mean: 1.25, 0.75
blocking capacitance: 0.050 nF/cm2 exposed Si
oxide capacitance: 0.691 uF/cm2
ion current density: 1.293 mA/cm2
one-way electron current density: 139.3 mA/cm2
ln(J_e0/J_ion): 4.680
ln I0(V1/T): 96.780
waveform: mean substrate V, centre V_ox, edge V_ox (V)
  no rf: -14.04, 0.669, -0.863
  100 V: -106.03, 0.669, -0.863
  300 V: -304.38, 0.669, -0.863
  distorted: -373.92, 0.669, -0.863
centre oxide field: 1.34 MV/cm
edge oxide field: -1.73 MV/cm
rough breakdown field: 10 MV/cm
rough breakdown voltage: 5.0 V
simulated ramp time: 59.0 us
simulated hold time: 81.1 us
simulated mean substrate potential: -304.33 V
simulated centre V_ox: 0.669 V
simulated edge V_ox: -0.863 V
largest |V_ox| during slow ramp run: 1.40 V
centre conduction ripple, estimate: 34.5 mV
centre conduction ripple, simulated: 31.3 mV
peak sheath voltage: 604.4 V
displacement swing, upper bound: 0.232 V
displacement swing, free-fall ions: 0.071 V
bias change caused by rf: -290.34 V
dc-clamped substrate, demanded field: 581 MV/cm
abrupt turn-on, bound on |V_ox|: 4.20 V
abrupt turn-on, simulated peak |V_ox|: 4.00 V
V_ox shift, local rf amplitude +1%: -2.99 V
V_ox shift, local temperature +10%: -0.60 V
barrier, tunnelling mass: 3.1 eV, 0.42 m_e
WKB exponent at edge V_ox: 54.2
tunnel current density: 5e-16 A/cm2
edge antenna ion current / gate area: 0.194 A/cm2
rough built-in offset, upper size: 1.1 V
field if all of it fell on oxide: 2.2 MV/cm
every check passed
```
